**Strain derivative of a meta-GGA with rigid smooth cores**

The program tests the strain derivative of $E_{xc}=\int e(n,|\nabla n|^2,\tau)\,d^3r$, where $n$ and $\tau$ are the smooth valence-plus-core density and kinetic-energy density, and $v_\tau=\partial e/\partial\tau$. It uses TPSS exchange in a two-atom model crystal without Hartree or correlation energy. It asserts that all six tensor components agree with finite strains at fixed orbital coefficients. The core-$\tau$ response is asserted separately by straining that field alone and by radial Fourier integrals. Further assertions cover the exchange scaling identity, the lower bound on $\tau$, and the complete $xx$ and $xy$ derivatives from re-solved strained crystals. The largest exchange finite-strain difference is $6.4\times10^{-10}$ hartree. The output gives an exchange pressure of −67.8 GPa and a shift of −24.6 GPa when the core-$\tau$ response is omitted.

## Numerical check

```python
"""Meta-GGA stress with smooth PAW orbitals and rigid smooth cores.

Result under test, for E_xc = integral of e(n, s, tau), s = |grad n|^2:
  dE_xc/d(strain_ab) = delta_ab * int(e - V*n_v - v_tau*tau_v)
      - 2 int e_s d_a(n) d_b(n) - 2 int v_tau tau_ab
      + int V * (x_a x_b/x) n_c'(x) + int v_tau * (x_a x_b/x) tau_c'(x)
n = n_v + n_c and tau = tau_v + tau_c (valence + smooth core);
tau_ab = (1/2) sum_n f_n Re(d_a psi_n^* d_b psi_n); x = r - atom position;
V = de/dn - 2 div(e_s grad n), v_tau = de/dtau, e_s = de/ds.
Strain keeps fractional positions and the plane-wave set fixed.
Hartree atomic units. The model has no Hartree or correlation energy.
"""
from itertools import product
import numpy as np
from scipy.linalg import eigh
from scipy.special import spherical_jn
from scipy.constants import physical_constants
from pyscf.dft import libxc

CELL = np.array([[6.0, 0.0, 0.0], [0.6, 6.5, 0.0], [0.3, 0.8, 7.0]])
ATOMS = np.array([[0.0, 0.0, 0.0], [0.45, 0.55, 0.40]])
KPOINT = np.array([0.25, 0.25, 0.25])
CUTOFF = 5.0            # hartree, selects the plane waves once
GRID = 25               # odd, so no unpaired Fourier component
CORE_EXP = 1.0          # exponent of the core density
WELL_DEPTH, WELL_EXP = 1.0, 0.5
PROJ_EXP = 0.8          # Gaussian projector exponent
D_LINEAR, D_QUADRATIC = 0.2, 0.1   # one-centre energy coefficients
OVERLAP_CHARGE = 0.1
NBANDS = 2              # each doubly occupied
FUNCTIONAL = "MGGA_X_TPSS,"
UNIT = np.eye(3)

candidates = np.array(list(product(range(-6, 7), repeat=3)))
q_start = (candidates + KPOINT) @ (2 * np.pi * np.linalg.inv(CELL).T)
WAVES = candidates[0.5 * np.sum(q_start**2, axis=1) <= CUTOFF]


def core_tau(u):
    """Kinetic-energy density of a Gaussian s2p6 shell; u = distance^2."""
    a = CORE_EXP
    g = (a / np.pi)**1.5 * np.exp(-a * u)
    return g * a * (6 - 3 * a * u + 2 * (a * u)**2)


def atom_functions(u):
    """Core density, core tau and local well."""
    a = CORE_EXP
    g = (a / np.pi)**1.5 * np.exp(-a * u)
    return np.array([g * (2 + 4 * a * u), core_tau(u),
                     -WELL_DEPTH * np.exp(-WELL_EXP * u)])


def atom_slopes(u):
    """Derivatives of atom_functions with respect to u = distance^2."""
    a = CORE_EXP
    g = (a / np.pi)**1.5 * np.exp(-a * u)
    return np.array([g * a * (2 - 4 * a * u),
                     g * a**2 * (-9 + 7 * a * u - 2 * (a * u)**2),
                     WELL_DEPTH * WELL_EXP * np.exp(-WELL_EXP * u)])


class Crystal:
    def __init__(self, strain=np.zeros((3, 3)), n=GRID, response=False):
        self.n = n
        self.cell = CELL @ (UNIT + strain)
        self.volume = np.linalg.det(self.cell)
        self.weight = self.volume / n**3
        recip = 2 * np.pi * np.linalg.inv(self.cell).T
        ints = np.rint(np.fft.fftfreq(n, 1 / n))
        self.gint = np.array(np.meshgrid(ints, ints, ints,
                                         indexing="ij")).reshape(3, -1).T
        self.G = (self.gint @ recip).T
        self.q = (WAVES + KPOINT) @ recip
        self.slots = tuple((WAVES % n).T)
        diff = (WAVES[:, None, :] - WAVES[None, :, :]) % n
        self.pairs = (diff[..., 0], diff[..., 1], diff[..., 2])
        phase = np.exp(2j * np.pi * ATOMS @ (WAVES + KPOINT).T)
        radial = ((2 * PROJ_EXP / np.pi)**0.75 * (np.pi / PROJ_EXP)**1.5
                  * np.exp(-np.sum(self.q**2, axis=1) / (4 * PROJ_EXP)))
        self.proj = phase * radial / np.sqrt(self.volume)
        self.overlap = (np.eye(len(WAVES)) + OVERLAP_CHARGE
                        * self.proj.conj().T @ self.proj)
        frac = (self.gint % n) / n
        fields = np.zeros((3, n**3))
        changes = np.zeros((3, 3, 3, n**3)) if response else None
        for atom in ATOMS:
            near = frac - atom
            near -= np.rint(near)
            for shift in product((-1, 0, 1), repeat=3):
                x = ((near + np.array(shift)) @ self.cell).T
                u = np.sum(x**2, axis=0)
                if u.min() > 75:
                    continue
                fields += atom_functions(u)
                if response:
                    slopes = 2 * atom_slopes(u)
                    for a in range(3):
                        for b in range(3):
                            changes[:, a, b] += slopes * (x[a] * x[b])
        self.core_n, self.core_t, self.well = fields
        self.changes = changes

    def fft(self, f):
        return np.fft.fftn(f.reshape((self.n,) * 3)) / self.n**3

    def gradient(self, f):
        coeff = self.fft(f).ravel() * self.n**3
        return np.array([np.fft.ifftn((1j * g * coeff).reshape(
            (self.n,) * 3)).real.ravel() for g in self.G])

    def valence(self, orbitals):
        """Density and kinetic tensor tau_ab (occupation 2 per orbital)."""
        density = np.zeros(self.n**3)
        tensor = np.zeros((3, 3, self.n**3))
        for c in orbitals.T:
            box = np.zeros((4,) + (self.n,) * 3, complex)
            box[0][self.slots] = c
            for a in range(3):
                box[a + 1][self.slots] = 1j * self.q[:, a] * c
            f = np.fft.ifftn(box, axes=(1, 2, 3)).reshape(4, -1)
            f *= self.n**3 / np.sqrt(self.volume)
            density += 2 * np.abs(f[0])**2
            tensor += (f[1:, None].conj() * f[None, 1:]).real
        return density, tensor

    def xc(self, density, tau):
        grad = self.gradient(density)
        rho = np.vstack([density, grad, np.zeros_like(density), tau])
        exc, vxc = libxc.eval_xc(FUNCTIONAL, rho, spin=0, deriv=1)[:2]
        vn, vs, vt = (np.ravel(vxc[i]) for i in (0, 1, -1))
        divergence = sum(self.gradient(vs * grad[a])[a] for a in range(3))
        return np.ravel(exc) * density, vn - 2 * divergence, vs, vt, grad


def xc_energy(crystal, orbitals):
    nv, tab = crystal.valence(orbitals)
    e = crystal.xc(nv + crystal.core_n,
                   np.einsum("aan->n", tab) + crystal.core_t)[0]
    return crystal.weight * e.sum()


def energy_and_hamiltonian(cr, orbitals):
    nv, tab = cr.valence(orbitals)
    e, V, _, vt, _ = cr.xc(nv + cr.core_n,
                           np.einsum("aan->n", tab) + cr.core_t)
    amps = cr.proj @ orbitals
    occ = 2 * np.sum(np.abs(amps)**2, axis=1)
    q2 = np.sum(cr.q**2, axis=1)
    energy = (np.sum(q2[:, None] * np.abs(orbitals)**2)
              + cr.weight * np.sum(cr.well * nv + e)
              + np.sum(D_LINEAR * occ + 0.5 * D_QUADRATIC * occ**2))
    strength = D_LINEAR + D_QUADRATIC * occ
    H = (np.diag(0.5 * q2) + cr.fft(V + cr.well)[cr.pairs]
         + 0.5 * (cr.q @ cr.q.T) * cr.fft(vt)[cr.pairs]
         + cr.proj.conj().T @ (strength[:, None] * cr.proj))
    return energy, 0.5 * (H + H.conj().T)


def solve(cr, guess=None):
    """Self-consistent orbitals by commutator extrapolation."""
    S = cr.overlap
    if guess is None:
        H = np.diag(0.5 * np.sum(cr.q**2, axis=1)) + cr.fft(cr.well)[cr.pairs]
        orbitals = eigh(H, S)[1][:, :NBANDS]
    else:
        L = np.linalg.cholesky(guess.conj().T @ S @ guess)
        orbitals = guess @ np.linalg.inv(L).conj().T
    hams, errors = [], []
    for cycle in range(80):
        energy, H = energy_and_hamiltonian(cr, orbitals)
        commutator = H @ (2 * orbitals @ orbitals.conj().T) @ S
        error = commutator - commutator.conj().T
        if np.abs(error).max() < 1e-7:
            levels, vectors = eigh(H, S)
            return energy, vectors[:, :NBANDS], levels, cycle
        hams, errors = (hams + [H])[-8:], (errors + [error])[-8:]
        m = len(hams)
        A = np.ones((m + 1, m + 1))
        A[m, m] = 0
        A[:m, :m] = [[np.vdot(x, y).real for y in errors] for x in errors]
        A[:m, :m] /= np.abs(A[:m, :m]).max()
        mix = np.linalg.lstsq(A, np.r_[np.zeros(m), 1.0], rcond=None)[0][:m]
        mixed = sum(c * h for c, h in zip(mix, hams))
        orbitals = eigh(mixed, S)[1][:, :NBANDS]
    raise AssertionError("self-consistency not reached")


def xc_strain_terms(cr, orbitals):
    nv, tab = cr.valence(orbitals)
    tv = np.einsum("aan->n", tab)
    e, V, vs, vt, grad = cr.xc(nv + cr.core_n, tv + cr.core_t)
    w = cr.weight
    return {
        "volume": UNIT * w * np.sum(e - V * nv - vt * tv),
        "density gradient": -2 * w * (grad * vs) @ grad.T,
        "v_tau tensor": -2 * w * tab @ vt,
        "core density": w * cr.changes[0] @ V,
        "core tau": w * cr.changes[1] @ vt}


def other_strain_terms(cr, orbitals, levels):
    nv, _ = cr.valence(orbitals)
    weights = np.sum(np.abs(orbitals)**2, axis=1)
    kinetic = -2 * (cr.q * weights[:, None]).T @ cr.q
    local = cr.weight * cr.changes[2] @ nv
    amps = cr.proj @ orbitals
    strength = D_LINEAR + D_QUADRATIC * 2 * np.sum(np.abs(amps)**2, axis=1)
    factor = 2 * (strength[:, None] - OVERLAP_CHARGE * levels[:NBANDS])
    onsite = np.zeros((3, 3))
    for a in range(3):
        for b in range(3):
            change = (-0.5 * UNIT[a, b]
                      + cr.q[:, a] * cr.q[:, b] / (2 * PROJ_EXP))
            damps = (cr.proj * change) @ orbitals
            onsite[a, b] = np.sum(factor * 2 * (amps.conj() * damps).real)
    return kinetic, local, onsite


def pattern(a, b):
    M = np.zeros((3, 3))
    M[a, b] += 0.5
    M[b, a] += 0.5
    return M


COMPONENTS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def row(T):
    return " ".join(f"{T[a, b]:10.6f}" for a, b in COMPONENTS)


ref = Crystal(response=True)
energy, orbitals, levels, cycles = solve(ref)
gap = levels[NBANDS] - levels[NBANDS - 1]
assert gap > 0.02
nv, tab = ref.valence(orbitals)
tv = np.einsum("aan->n", tab)
e, V, vs, vt, grad = ref.xc(nv + ref.core_n, tv + ref.core_t)
Ex = ref.weight * e.sum()
occ = 2 * np.sum(np.abs(ref.proj @ orbitals)**2, axis=1)
smooth_charge = ref.weight * nv.sum()
assert abs(smooth_charge + OVERLAP_CHARGE * occ.sum() - 2 * NBANDS) < 1e-8

# Lower bound of the kinetic-energy density by the von Weizsaecker form.
bound = np.sum(grad**2, axis=0) / (8 * (nv + ref.core_n) * (tv + ref.core_t))
assert bound.max() < 1 + 1e-8

terms = xc_strain_terms(ref, orbitals)
xc_total = sum(terms.values())

# Finite strain at fixed coefficients; also strain of the core tau alone.
h = 5e-5
fd_xc, fd_core = np.zeros((3, 3)), np.zeros((3, 3))
for a, b in COMPONENTS:
    plus, minus = Crystal(h * pattern(a, b)), Crystal(-h * pattern(a, b))
    value = (xc_energy(plus, orbitals) - xc_energy(minus, orbitals)) / (2 * h)
    fd_xc[a, b] = fd_xc[b, a] = value
    side = [ref.weight * ref.xc(nv + ref.core_n, tv + c.core_t)[0].sum()
            for c in (plus, minus)]
    fd_core[a, b] = fd_core[b, a] = (side[0] - side[1]) / (2 * h)
error_xc = np.abs(fd_xc - xc_total).max()
error_core = np.abs(fd_core - terms["core tau"]).max()
assert error_xc < 1e-5, error_xc
assert error_core < 1e-5, error_core

# Core tau response from radial Fourier integrals.
nodes, wts = np.polynomial.legendre.leggauss(180)
r, wr = 4.5 * (nodes + 1), 4.5 * wts
glen = np.sqrt(np.sum(ref.G**2, axis=0))
form = spherical_jn(0, np.outer(glen, r)) @ (
    4 * np.pi * wr * r**2 * core_tau(r**2))
slope = -spherical_jn(1, np.outer(glen, r)) @ (
    4 * np.pi * wr * r**3 * core_tau(r**2))
structure = np.exp(-2j * np.pi * ref.gint @ ATOMS.T).sum(axis=1)
vg = ref.fft(vt).ravel().conj() * structure
safe = np.where(glen > 0, glen, 1.0)
fourier_core = (-UNIT * np.sum(vg * form).real
                - ((ref.G * (vg * slope / safe)) @ ref.G.T).real)
error_fourier = np.abs(fourier_core - terms["core tau"]).max()
assert error_fourier < 1e-6, error_fourier

# Exchange scaling identity with rigid cores.
core_n_part = ref.weight * np.sum(
    V * (3 * ref.core_n + np.einsum("aan->n", ref.changes[0])))
core_t_part = ref.weight * np.sum(
    vt * (5 * ref.core_t + np.einsum("aan->n", ref.changes[1])))
scaling_trace = -Ex + core_n_part + core_t_part
assert abs(scaling_trace - np.trace(xc_total)) < 1e-6

# Complete stress: solve the strained crystals again.
kinetic, local, onsite = other_strain_terms(ref, orbitals, levels)
total = kinetic + local + onsite + xc_total
hs = 2e-4
scf_results = []
for a, b in ((0, 0), (0, 1)):
    ep = solve(Crystal(hs * pattern(a, b)), orbitals)[0]
    em = solve(Crystal(-hs * pattern(a, b)), orbitals)[0]
    slope_scf = (ep - em) / (2 * hs)
    assert abs(slope_scf - total[a, b]) < 2e-5, (slope_scf, total[a, b])
    scf_results.append(slope_scf)

# Sensitivity to the integration grid at the same orbitals.
fine = Crystal(n=35, response=True)
fine_total = sum(xc_strain_terms(fine, orbitals).values())
grid_change = np.abs(fine_total - xc_total).max()
assert grid_change < 2e-3, grid_change

hartree = physical_constants["Hartree energy"][0]
bohr = physical_constants["Bohr radius"][0]
to_gpa = hartree / bohr**3 / 1e9
pressure = -np.trace(xc_total) / (3 * ref.volume)
omitted = np.trace(terms["core tau"]) / (3 * ref.volume)
scaled_core = -UNIT * ref.weight * np.sum(vt * ref.core_t)
wrong = -np.trace(scaled_core - terms["core tau"]) / (3 * ref.volume)

print("Cell vectors (bohr):", CELL.tolist())
print("Fractional atom positions:", ATOMS.tolist())
print("Fractional k point:", KPOINT.tolist())
print(f"Plane-wave selection cutoff = {CUTOFF:.1f} hartree")
print(f"Plane waves = {len(WAVES)}, grid points per axis = {GRID}")
print(f"Core exponent = {CORE_EXP:.1f} bohr^-2")
print(f"Well depth = {WELL_DEPTH:.1f} hartree")
print(f"Well exponent = {WELL_EXP:.1f} bohr^-2")
print(f"Projector exponent = {PROJ_EXP:.1f} bohr^-2")
print(f"One-centre linear coefficient = {D_LINEAR:.1f} hartree")
print(f"One-centre quadratic coefficient = {D_QUADRATIC:.1f} hartree")
print(f"Overlap charge per projector occupation = {OVERLAP_CHARGE:.1f}")
print(f"Cell volume = {ref.volume:.3f} bohr^3")
print(f"Self-consistency cycles = {cycles}")
print(f"Model energy = {energy:.8f} hartree")
print(f"Exchange energy = {Ex:.8f} hartree")
print(f"Occupied levels = {levels[0]:.6f}, {levels[1]:.6f} hartree")
print(f"Gap at this k point = {gap:.6f} hartree")
print(f"Smooth valence charge = {smooth_charge:.6f} electrons")
print(f"Projector occupations = {occ[0]:.6f}, {occ[1]:.6f}")
print(f"Largest tau_W/tau = {bound.max():.6f}")
print(f"v_tau range = {vt.min():.6f} to {vt.max():.6f} (dimensionless)")
print("Strain derivatives (hartree), order xx yy zz yz xz xy:")
for name, tensor in terms.items():
    print(f"{name:17s} {row(tensor)}")
print(f"{'exchange total':17s} {row(xc_total)}")
print(f"{'finite strain':17s} {row(fd_xc)}")
print(f"{'core tau, finite':17s} {row(fd_core)}")
print(f"{'core tau, Fourier':17s} {row(fourier_core)}")
print(f"{'orbital kinetic':17s} {row(kinetic)}")
print(f"{'local well':17s} {row(local)}")
print(f"{'one-centre':17s} {row(onsite)}")
print(f"{'complete model':17s} {row(total)}")
print(f"Re-solved strain derivative xx = {scf_results[0]:.6f} hartree")
print(f"Re-solved strain derivative xy = {scf_results[1]:.6f} hartree")
print(f"Largest exchange strain error = {error_xc:.1e} hartree")
print(f"Largest core-tau strain error = {error_core:.1e} hartree")
print(f"Largest core-tau Fourier error = {error_fourier:.1e} hartree")
print(f"Scaling: core-density part = {core_n_part:.6f} hartree")
print(f"Scaling: core-tau part = {core_t_part:.6f} hartree")
print(f"Scaling: predicted trace = {scaling_trace:.6f} hartree")
print(f"Direct exchange trace = {np.trace(xc_total):.6f} hartree")
print(f"Largest change on 35-point grid = {grid_change:.1e} hartree")
print(f"Exchange pressure = {pressure:.8f} hartree/bohr^3")
print(f"Exchange pressure = {pressure * to_gpa:.4f} GPa")
print(f"Pressure error, core-tau omitted = {omitted * to_gpa:.4f} GPa")
print(f"Pressure error, core-tau as density = {wrong * to_gpa:.4f} GPa")
print("success")
```

Printed output:

```
Cell vectors (bohr): [[6.0, 0.0, 0.0], [0.6, 6.5, 0.0], [0.3, 0.8, 7.0]]
Fractional atom positions: [[0.0, 0.0, 0.0], [0.45, 0.55, 0.4]]
Fractional k point: [0.25, 0.25, 0.25]
Plane-wave selection cutoff = 5.0 hartree
Plane waves = 150, grid points per axis = 25
Core exponent = 1.0 bohr^-2
Well depth = 1.0 hartree
Well exponent = 0.5 bohr^-2
Projector exponent = 0.8 bohr^-2
One-centre linear coefficient = 0.2 hartree
One-centre quadratic coefficient = 0.1 hartree
Overlap charge per projector occupation = 0.1
Cell volume = 273.000 bohr^3
Self-consistency cycles = 5
Model energy = -8.97173528 hartree
Exchange energy = -9.56195218 hartree
Occupied levels = -0.420503, -0.314932 hartree
Gap at this k point = 0.237928 hartree
Smooth valence charge = 3.772536 electrons
Projector occupations = 1.137333, 1.137312
Largest tau_W/tau = 0.865949
v_tau range = -0.002939 to 0.050617 (dimensionless)
Strain derivatives (hartree), order xx yy zz yz xz xy:
volume             -7.371515  -7.371515  -7.371515  -0.000000  -0.000000  -0.000000
density gradient    0.346388   0.347364   0.347025   0.004825  -0.003679   0.002603
v_tau tensor       -0.015210  -0.015041  -0.015501   0.000457  -0.000056   0.000087
core density        7.900351   7.895802   7.894439  -0.003783   0.025898  -0.000245
core tau           -0.228796  -0.227569  -0.227437   0.002607  -0.003996   0.000876
exchange total      0.631218   0.629041   0.627011   0.004106   0.018166   0.003321
finite strain       0.631218   0.629041   0.627011   0.004106   0.018166   0.003321
core tau, finite   -0.228796  -0.227569  -0.227437   0.002607  -0.003996   0.000876
core tau, Fourier  -0.228796  -0.227569  -0.227437   0.002607  -0.003996   0.000876
orbital kinetic    -0.878223  -0.873072  -0.915325   0.025859   0.017772  -0.001557
local well          0.674769   0.668933   0.667658  -0.006837   0.015490  -0.001102
one-centre         -0.395671  -0.395117  -0.391387  -0.003493  -0.004036  -0.002190
complete model      0.032093   0.029785  -0.012042   0.019636   0.047392  -0.001528
Re-solved strain derivative xx = 0.032093 hartree
Re-solved strain derivative xy = -0.001528 hartree
Largest exchange strain error = 6.4e-10 hartree
Largest core-tau strain error = 9.2e-10 hartree
Largest core-tau Fourier error = 1.0e-13 hartree
Scaling: core-density part = -8.668955 hartree
Scaling: core-tau part = 0.994273 hartree
Scaling: predicted trace = 1.887270 hartree
Direct exchange trace = 1.887270 hartree
Largest change on 35-point grid = 5.1e-05 hartree
Exchange pressure = -0.00230436 hartree/bohr^3
Exchange pressure = -67.7966 GPa
Pressure error, core-tau omitted = -24.5643 GPa
Pressure error, core-tau as density = 11.6047 GPa
success
```
